# Interstitial oxygen in silicon from the 1107 cm⁻¹ absorption band: a numerical check

```python
"""
Result under test: interstitial oxygen concentration in silicon, N = F * alpha.
alpha : peak Napierian absorption coefficient of oxygen alone, cm^-1
F     : empirical room-temperature calibration factor, cm^-2
sigma : peak absorption cross section per oxygen atom, 1/F, cm^2
A plate of thickness d and face reflectance R transmits, without fringes,
T = (1-R)^2 A / (1 - R^2 A^2), where A = exp(-alpha_total * d).
"""
import numpy as np
from scipy import constants

alpha = 2.0
F = 3.14e17
band = 1107.0
thickness = 0.2
refractive_index = 3.4
alpha_lattice = 0.8

# Main conversion
N = F * alpha
sigma = 1.0 / F
a_cm = constants.value("lattice parameter of silicon") * 100.0
n_si = 8.0 / a_cm**3
ppma = N / n_si * 1e6

# Attenuation built from absorbers in many thin layers
layers = 200000
dz = thickness / layers
intensity = 1.0
for _ in range(layers):
    intensity -= intensity * N * sigma * dz
alpha_layers = -np.log(intensity) / thickness
decadic = -np.log10(intensity) / thickness
assert abs(alpha_layers - alpha) < 1e-5  # finite layer thickness
assert abs(decadic * np.log(10.0) - alpha) < 1e-5

# Silicon density from counting diamond-lattice sites in a sphere
radius = 20.0  # in lattice parameters
cells = np.arange(-22, 23)
x, y, z = np.meshgrid(cells, cells, cells, indexing="ij")
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
basis = np.vstack([fcc, fcc + 0.25])
count = 0
for bx, by, bz in basis:
    r2 = (x + bx)**2 + (y + by)**2 + (z + bz)**2
    count += int(np.count_nonzero(r2 < radius**2))
n_count = count / (4.0 / 3.0 * np.pi * (radius * a_cm)**3)
assert abs(n_count / n_si - 1.0) < 5e-3  # surface of finite sphere

# Plate transmission
R = ((refractive_index - 1.0) / (refractive_index + 1.0))**2


def plate_formula(alpha_total):
    A = np.exp(-alpha_total * thickness)
    return (1 - R)**2 * A / (1 - R**2 * A**2)


def plate_by_passes(alpha_total):
    """Follow the light through successive internal passes."""
    inside = 1.0 - R
    transmitted = 0.0
    for _ in range(100):
        inside *= np.exp(-alpha_total * thickness)
        transmitted += inside * (1.0 - R)
        inside *= R
        inside *= np.exp(-alpha_total * thickness)
        inside *= R
    return transmitted


def invert_plate(T):
    b = (1 - R)**2
    A = (-b + np.sqrt(b**2 + 4 * R**2 * T**2)) / (2 * R**2 * T)
    return -np.log(A) / thickness


fringe = 1.0 / (2.0 * refractive_index * thickness)


def plate_fringe_average(alpha_total):
    """Average the coherent transmission over one fringe."""
    nu = band + fringe * np.arange(2000) / 2000
    k = 2 * np.pi * refractive_index * nu
    one_pass = np.exp((1j * k - alpha_total / 2) * thickness)
    amplitude = (1 - R) * one_pass / (1 - R * one_pass**2)
    return np.mean(np.abs(amplitude)**2)


alpha_total = alpha + alpha_lattice
for value in (alpha_total, alpha_lattice):
    assert abs(plate_by_passes(value) - plate_formula(value)) < 1e-12
    assert abs(plate_fringe_average(value) - plate_formula(value)) < 1e-10

T_sample = plate_by_passes(alpha_total)
T_reference = plate_by_passes(alpha_lattice)
total_found = invert_plate(T_sample)
lattice_found = invert_plate(T_reference)
alpha_found = total_found - lattice_found
assert abs(alpha_found - alpha) < 1e-10
alpha_ratio = -np.log(T_sample / T_reference) / thickness
assert alpha_ratio > alpha

print(f"Band position: {band:.0f} cm^-1")
print(f"Oxygen absorption coefficient: {alpha:.2f} cm^-1")
print(f"Calibration factor: {F:.3e} cm^-2")
print(f"Peak cross section 1/F: {sigma:.3e} cm^2")
print(f"Oxygen concentration: {N:.3e} cm^-3")
print(f"Silicon lattice parameter: {a_cm:.4e} cm")
print(f"Silicon atomic density: {n_si:.3e} cm^-3")
print(f"Density from site count: {n_count:.3e} cm^-3")
print(f"Oxygen per million Si atoms: {ppma:.2f} ppma")
print(f"Coefficient from thin layers: {alpha_layers:.4f} cm^-1")
print(f"Same attenuation, base 10: {decadic:.4f} cm^-1")
print(f"ln 10: {np.log(10.0):.4f} (no unit)")
print(f"N if base-10 value used directly: {F*decadic:.3e} cm^-3")
print(f"Plate thickness: {thickness:.2f} cm")
print(f"Refractive index, rough: {refractive_index:.1f} (no unit)")
print(f"Face reflectance: {R:.4f} (no unit)")
print(f"Fringe spacing: {fringe:.3f} cm^-1")
print(f"Chosen lattice absorption: {alpha_lattice:.2f} cm^-1")
print(f"Sample transmittance: {T_sample:.4f} (no unit)")
print(f"Reference transmittance: {T_reference:.4f} (no unit)")
print(f"Total coefficient, sample: {total_found:.4f} cm^-1")
print(f"Total coefficient, reference: {lattice_found:.4f} cm^-1")
print(f"Recovered oxygen coefficient: {alpha_found:.4f} cm^-1")
print(f"N without lattice subtraction: {F*total_found:.3e} cm^-3")
print(f"Coefficient from simple ratio: {alpha_ratio:.4f} cm^-1")
print(f"N from simple ratio: {F*alpha_ratio:.3e} cm^-3")
print(f"Excess from simple ratio: {100*(alpha_ratio/alpha-1):.1f} percent")
print("finished without a failed check")
```

It prints:

```
Band position: 1107 cm^-1
Oxygen absorption coefficient: 2.00 cm^-1
Calibration factor: 3.140e+17 cm^-2
Peak cross section 1/F: 3.185e-18 cm^2
Oxygen concentration: 6.280e+17 cm^-3
Silicon lattice parameter: 5.4310e-08 cm
Silicon atomic density: 4.994e+22 cm^-3
Density from site count: 4.993e+22 cm^-3
Oxygen per million Si atoms: 12.58 ppma
Coefficient from thin layers: 2.0000 cm^-1
Same attenuation, base 10: 0.8686 cm^-1
ln 10: 2.3026 (no unit)
N if base-10 value used directly: 2.727e+17 cm^-3
Plate thickness: 0.20 cm
Refractive index, rough: 3.4 (no unit)
Face reflectance: 0.2975 (no unit)
Fringe spacing: 0.735 cm^-1
Chosen lattice absorption: 0.80 cm^-1
Sample transmittance: 0.2903 (no unit)
Reference transmittance: 0.4494 (no unit)
Total coefficient, sample: 2.8000 cm^-1
Total coefficient, reference: 0.8000 cm^-1
Recovered oxygen coefficient: 2.0000 cm^-1
N without lattice subtraction: 8.792e+17 cm^-3
Coefficient from simple ratio: 2.1856 cm^-1
N from simple ratio: 6.863e+17 cm^-3
Excess from simple ratio: 9.3 percent
finished without a failed check
```
